# Turn-off voltage division and silicon avalanche in a GaN cascode: verification in Python

```python
"""Turn-off voltage division in a GaN / silicon cascode.

Result under test: after the GaN channel closes (midpoint v_M = V_T, GaN
drain-source voltage w = v0), charge conservation at the midpoint gives
    Q_M(v_M) - Q_M(V_T) = Q_D(V - v_M) - Q_D(v0),
and, if the silicon device clamps at V_A, the avalanche charge
    Q_av = Q_D(V - V_A) - Q_D(v0) - [Q_M(V_A) - Q_M(V_T)].
Q_D: GaN drain-source charge. Q_M: charge from midpoint to ground (silicon
output charge, GaN gate-source charge, optional added capacitor).
V: final drain voltage. The check integrates the nodal current equations.
Internal units: V, A, ns, nC, nF, nH, ohm (A*ns = nC, nC/V = nF).
"""
import numpy as np
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

# Rough round parameters, 600 V class GaN with 30 V class silicon
V_BUS, I_LOAD, FREQ_KHZ = 400.0, 5.0, 500.0
V_T, V_A, V_SAFE = 20.0, 33.0, 28.0
C_J0, PHI = 1.5, 0.8                 # silicon junction capacitance law
C_GS, C_GD = 0.10, 0.010             # GaN gate-source, gate-drain
C_HIGH, C_STEP, V_F = 0.025, 0.200, 50.0   # GaN drain-source law
G_CH, V_KNEE = 4.0, 10.0             # GaN channel: A/V and knee voltage
R_CLAMP = 0.002                      # steep avalanche branch for the test


def cap_d(w):
    return C_HIGH + C_STEP / (1 + w / V_F)**2


def cap_m(v):
    return C_J0 / np.sqrt(1 + v / PHI) + C_GS


def charge_d(w):
    return C_HIGH * w + C_STEP * w / (1 + w / V_F)


def charge_m(v):
    return 2 * C_J0 * PHI * (np.sqrt(1 + v / PHI) - 1) + C_GS * v


def midpoint(v_bus, v0, c_x=0.0):
    """Division without avalanche, from the charge balance."""
    def excess(v):
        return (charge_m(v) - charge_m(V_T) + c_x * (v - V_T)
                - charge_d(v_bus - v) + charge_d(v0))
    return brentq(excess, V_T, v_bus, xtol=1e-11)


def avalanche_charge(v_bus, v0, v_a=V_A):
    return (charge_d(v_bus - v_a) - charge_d(v0)
            - charge_m(v_a) + charge_m(V_T))


def transient(v_bus=V_BUS, current=I_LOAD, c_x=0.0, c_gd=C_GD, t_fall=0.0,
              v_a=V_A, fd=cap_d, fm=cap_m):
    """Integrate current laws at drain and midpoint until drain = v_bus."""
    def silicon_current(t):
        return current * max(0.0, 1 - t / t_fall) if t_fall > 0 else 0.0

    def rates(t, y):
        v, w = y[0], y[1]
        i_ch = G_CH * max(V_T - v, 0.0) * np.tanh(w / V_KNEE)
        i_av = max(v - v_a, 0.0) / R_CLAMP
        i_si = silicon_current(t)
        cd, cm = fd(w), fm(v) + c_x
        # drain:    cd*dw + c_gd*(dv + dw) = current - i_ch
        # midpoint: cm*dv - cd*dw = i_ch - i_av - i_si
        det = c_gd * cd + (cd + c_gd) * cm
        rhs_d, rhs_m = current - i_ch, i_ch - i_av - i_si
        dv = (cd * rhs_d + (cd + c_gd) * rhs_m) / det
        dw = (cm * rhs_d - c_gd * rhs_m) / det
        return [dv, dw, i_av, i_si, v * i_av]

    def pinch(t, y):
        return y[0] - V_T
    pinch.direction = 1

    def arrived(t, y):
        return y[0] + y[1] - v_bus
    arrived.terminal, arrived.direction = True, 1

    w_start = V_KNEE * np.arctanh(current / (G_CH * V_T))
    sol = solve_ivp(rates, (0, 400), [0, w_start, 0, 0, 0], method="Radau",
                    events=[pinch, arrived], rtol=1e-7, atol=1e-9,
                    max_step=0.5)
    assert sol.status == 1 and len(sol.t_events[0]) == 1
    at_pinch, end = sol.y_events[0][0], sol.y[:, -1]
    return dict(v0=at_pinch[1], t_pinch=sol.t_events[0][0], t_end=sol.t[-1],
                v_m=end[0], q_av=end[2], q_si_late=end[3] - at_pinch[3],
                e_av=end[4])


# Charge functions against quadrature of the capacitances
for top in (20.0, 33.0, 367.0):
    assert abs(quad(cap_d, 0, top)[0] - charge_d(top)) < 1e-7
    assert abs(quad(cap_m, 0, top)[0] - charge_m(top)) < 1e-7

# Division if silicon had no breakdown
free = transient(v_a=1e9)
v_free = midpoint(V_BUS, free["v0"])
assert abs(free["v_m"] - v_free) < 1e-3 * v_free

# Constant capacitances: closed-form division
lin = transient(v_a=1e9, fd=lambda w: 0.05, fm=lambda v: 0.5)
v_lin = V_T + 0.05 * (V_BUS - V_T - lin["v0"]) / 0.55
assert abs(lin["v_m"] - v_lin) < 1e-3 * v_lin

# Avalanche charge and energy
base = transient()
q_av = avalanche_charge(V_BUS, base["v0"])
assert q_av > 0 and abs(base["q_av"] - q_av) < 5e-3 * q_av
assert abs(base["e_av"] - V_A * q_av) < 5e-3 * V_A * q_av
q_worst = avalanche_charge(V_BUS, 0.0)

# Gate-drain charge does not enter the midpoint balance
gd2 = transient(c_gd=2 * C_GD)
q_gd2 = avalanche_charge(V_BUS, gd2["v0"])
assert abs(gd2["q_av"] - q_gd2) < 5e-3 * q_gd2
assert gd2["t_end"] > base["t_end"]

# Onset of avalanche, bracketed by two transients
q_need = charge_d(base["v0"]) + charge_m(V_A) - charge_m(V_T)
v_on = V_A + brentq(lambda w: charge_d(w) - q_need, 0, 600)
v_on_worst = V_A + brentq(
    lambda w: charge_d(w) - charge_m(V_A) + charge_m(V_T), 0, 600)
below, above = transient(v_bus=0.97 * v_on), transient(v_bus=1.03 * v_on)
assert below["q_av"] < 1e-6 and below["v_m"] < V_A
assert above["q_av"] > 1e-3

# Load current: v0 grows and avalanche charge falls
loads = [0.5, I_LOAD, 10.0]
by_load = [transient(current=loads[0]), base, transient(current=loads[2])]
assert by_load[0]["v0"] < by_load[1]["v0"] < by_load[2]["v0"]
assert q_worst > by_load[0]["q_av"] > by_load[1]["q_av"] > by_load[2]["q_av"]

# Finite fall time of the silicon channel current
t_limit = 2 * charge_m(V_T) / I_LOAD
quick = transient(t_fall=0.9 * t_limit)
assert abs(quick["q_si_late"]) < 1e-6
T_SLOW = 8.0
slow = transient(t_fall=T_SLOW)
assert slow["t_end"] > T_SLOW and slow["q_si_late"] > 0.01
q_slow = avalanche_charge(V_BUS, slow["v0"]) - slow["q_si_late"]
assert abs(slow["q_av"] - q_slow) < 5e-3 * q_slow

# Added capacitor sized with v0 = 0, then checked in the transient
c_x = ((charge_d(V_BUS - V_SAFE) - charge_m(V_SAFE) + charge_m(V_T))
       / (V_SAFE - V_T))
cured = transient(c_x=c_x)
v_cured = midpoint(V_BUS, cured["v0"], c_x)
assert abs(cured["v_m"] - v_cured) < 1e-3 * v_cured
assert cured["v_m"] < V_SAFE and cured["q_av"] < 1e-6

# Slope of the division with bus voltage, from two transients
up, down = transient(v_bus=410, c_x=c_x), transient(v_bus=390, c_x=c_x)
slope_run = (up["v_m"] - down["v_m"]) / 20
cd_end = cap_d(V_BUS - v_cured)
slope = cd_end / (cd_end + cap_m(v_cured) + c_x)
assert abs(slope_run / slope - 1) < 0.02

# Sizes of neglected effects (rough inputs)
HEAT_K, TEMP_COEFF = 75.0, 1e-3
v_a_hot = V_A * (1 + TEMP_COEFF * HEAT_K)
q_hot = avalanche_charge(V_BUS, base["v0"], v_a_hot)
L_PACK, R_AV, LEAK_UA, OFF_US = 0.5, 0.05, 10.0, 1.0
q_ring = I_LOAD * np.sqrt(L_PACK * cap_d(V_BUS - V_A))
q_leak = LEAK_UA * OFF_US * 1e-3


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


print(f"Bus {V_BUS:.0f} V, load {I_LOAD:.0f} A, {FREQ_KHZ:.0f} kHz")
print(f"V_T {V_T:.0f} V, V_A {V_A:.0f} V, safe limit {V_SAFE:.0f} V")
print(f"Silicon C_J0 {C_J0*1e3:.0f} pF, phi {PHI} V, exponent 1/2")
print(f"GaN C_GS {C_GS*1e3:.0f} pF, C_GD {C_GD*1e3:.0f} pF")
print(f"GaN C_D: {C_HIGH*1e3:.0f} pF + {C_STEP*1e3:.0f} pF/(1+w/{V_F:.0f} V)^2")
print(f"GaN channel {G_CH:.0f} A/V, knee {V_KNEE:.0f} V")
show("Q_M(V_T)", charge_m(V_T), "nC")
show("Q_M(V_A)", charge_m(V_A), "nC")
show("Q_M(V_A)-Q_M(V_T)", charge_m(V_A) - charge_m(V_T), "nC")
show("Q_D(V-V_A)", charge_d(V_BUS - V_A), "nC")
show("v0 at pinch-off", base["v0"], "V")
show("Q_D(v0)", charge_d(base["v0"]), "nC")
show("Time of pinch-off", base["t_pinch"], "ns")
show("Time drain reaches bus", base["t_end"], "ns")
show("Midpoint without breakdown, charge balance", v_free, "V")
show("Midpoint without breakdown, transient", free["v_m"], "V")
show("Constant-capacitance check (50, 500 pF), formula", v_lin, "V")
show("Constant-capacitance check, transient", lin["v_m"], "V")
show("Avalanche onset bus voltage", v_on, "V", 1)
show("Avalanche onset bus voltage, v0=0", v_on_worst, "V", 1)
show("Avalanche charge, formula", q_av, "nC")
show("Avalanche charge, transient", base["q_av"], "nC")
show("Avalanche charge, v0=0", q_worst, "nC")
show("Avalanche energy per turn-off", V_A * q_av * 1e-3, "uJ", 3)
show("Avalanche power", V_A * q_av * FREQ_KHZ * 1e-6, "W", 3)
show("GaN drain-source voltage when clamped", V_BUS - V_A, "V", 0)
show("Avalanche charge with doubled C_GD", gd2["q_av"], "nC")
show("Time to bus with doubled C_GD", gd2["t_end"], "ns")
for amp, run in zip(loads, by_load):
    print(f"Load {amp:.1f} A: v0 {run['v0']:.2f} V, Q_av {run['q_av']:.2f} nC")
show("Added capacitor for safe limit", c_x * 1e3, "pF", 0)
show("v0 with added capacitor", cured["v0"], "V")
show("Midpoint with added capacitor, balance", v_cured, "V")
show("Midpoint with added capacitor, transient", cured["v_m"], "V")
show("Slope dv_M/dV, formula", slope * 1e3, "mV/V")
show("Slope dv_M/dV, transients", slope_run * 1e3, "mV/V")
show("Silicon fall-time limit", t_limit, "ns")
print(f"Fall time {T_SLOW:.0f} ns: v0 {slow['v0']:.2f} V, "
      f"late channel charge {slow['q_si_late']:.2f} nC")
show("Avalanche charge at that fall time", slow["q_av"], "nC")
print(f"Silicon {HEAT_K:.0f} K hotter ({TEMP_COEFF*100:.1f} %/K): "
      f"V_A {v_a_hot:.1f} V, Q_av {q_hot:.2f} nC")
show("Q_av change per volt of V_T (fixed v0)", cap_m(V_T), "nC/V")
show(f"Avalanche resistance {R_AV*1e3:.0f} mohm, drop at most",
     R_AV * I_LOAD, "V")
show(f"Package inductance {L_PACK} nH, ringing charge at most", q_ring, "nC")
show(f"Leakage {LEAK_UA:.0f} uA for {OFF_US:.0f} us", q_leak, "nC", 3)
print("verified")
```

It prints:

```
Bus 400 V, load 5 A, 500 kHz
V_T 20 V, V_A 33 V, safe limit 28 V
Silicon C_J0 1500 pF, phi 0.8 V, exponent 1/2
GaN C_GS 100 pF, C_GD 10 pF
GaN C_D: 25 pF + 200 pF/(1+w/50 V)^2
GaN channel 4 A/V, knee 10 V
Q_M(V_T): 11.84 nC
Q_M(V_A): 16.50 nC
Q_M(V_A)-Q_M(V_T): 4.66 nC
Q_D(V-V_A): 17.98 nC
v0 at pinch-off: 6.42 V
Q_D(v0): 1.30 nC
Time of pinch-off: 2.42 ns
Time drain reaches bus: 6.50 ns
Midpoint without breakdown, charge balance: 71.03 V
Midpoint without breakdown, transient: 71.03 V
Constant-capacitance check (50, 500 pF), formula: 53.21 V
Constant-capacitance check, transient: 53.21 V
Avalanche onset bus voltage: 79.2 V
Avalanche onset bus voltage, v0=0: 64.6 V
Avalanche charge, formula: 12.02 nC
Avalanche charge, transient: 12.01 nC
Avalanche charge, v0=0: 13.31 nC
Avalanche energy per turn-off: 0.397 uJ
Avalanche power: 0.198 W
GaN drain-source voltage when clamped: 367 V
Avalanche charge with doubled C_GD: 12.04 nC
Time to bus with doubled C_GD: 7.31 ns
Load 0.5 A: v0 1.87 V, Q_av 12.91 nC
Load 5.0 A: v0 6.42 V, Q_av 12.01 nC
Load 10.0 A: v0 9.67 V, Q_av 11.45 nC
Added capacitor for safe limit: 1894 pF
v0 with added capacitor: 19.45 V
Midpoint with added capacitor, balance: 26.56 V
Midpoint with added capacitor, transient: 26.56 V
Slope dv_M/dV, formula: 12.20 mV/V
Slope dv_M/dV, transients: 12.20 mV/V
Silicon fall-time limit: 4.74 ns
Fall time 8 ns: v0 7.57 V, late channel charge 0.99 nC
Avalanche charge at that fall time: 10.82 nC
Silicon 75 K hotter (0.1 %/K): V_A 35.5 V, Q_av 11.14 nC
Q_av change per volt of V_T (fixed v0): 0.39 nC/V
Avalanche resistance 50 mohm, drop at most: 0.25 V
Package inductance 0.5 nH, ringing charge at most: 0.59 nC
Leakage 10 uA for 1 us: 0.010 nC
verified
```
